**Arrhenius slope of thermionic grain-boundary mobility**

For constant barrier \(E_B\), carrier density, grain length and mass, the apparent energy of nondegenerate thermionic mobility is \(E_{\rm app}=E_B-kT/2\), where \(k\) is Boltzmann's constant and \(T\) the temperature. The program builds the mobility from Maxwell velocity integrals at a small voltage and asserts that its value and numerical slope agree with the closed formulas. It also asserts the intercept factor \(e^{-1/2}\), the two-temperature slope, the result for a linearly falling barrier, and the Fermi-Dirac generalisation at fixed density. For a 0.200 eV barrier the output gives a slope of 0.187 eV at 300 K, while a straight line fitted from 250 to 350 K misses the mobilities by at most 0.45 %. Neglected effects are estimated for rough parameters of an n-type polycrystalline GaAs film. The WKB estimate of tunnelling shifts the slope by −14 meV, slightly more than the \(kT/2\) offset of 12.9 meV, so the ideal formula alone does not fix a real barrier to a few millielectronvolts.

## Verification by program

```python
"""
Result under test: thermionic grain-boundary mobility
    mu = q L / sqrt(2 pi m k T) * exp(-E_B / k T)
has the local Arrhenius slope
    E_app = -d ln(mu) / d(1/kT) = E_B - kT/2
when barrier E_B, carrier density n, grain length L and mass m are constant,
the grains are nondegenerate and the voltage per boundary is small.
q: elementary charge, k: Boltzmann constant, T: temperature.
Energies are in joule inside the program and in eV or meV when printed.
Material parameters are rough values for an n-type polycrystalline GaAs film.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, k, hbar = sc.e, sc.k, sc.hbar
eV, meV = sc.e, 1e-3 * sc.e
mass = 0.067 * sc.m_e
barrier = 0.20 * eV
grain = 500e-9
density = 5e22
permittivity = 12.9 * sc.epsilon_0
T0 = 300.0
kT0 = k * T0


def mobility_formula(T, E=barrier, m=mass):
    return q * grain / np.sqrt(2 * np.pi * m * k * T) * np.exp(-E / (k * T))


def one_way_flux(T, E, m):
    """Flux per unit density of Maxwell carriers with enough normal velocity."""
    v_min, v_th = np.sqrt(2 * E / m), np.sqrt(k * T / m)
    norm = np.sqrt(m / (2 * np.pi * k * T))
    return quad(lambda v: v * norm * np.exp(-m * v * v / (2 * k * T)),
                v_min, v_min + 8 * v_th, epsabs=0, epsrel=1e-11, limit=200)[0]


def mobility_flux(T, E=barrier, m=mass, split=0.5):
    """Net flux at a small voltage per boundary, divided by the mean field."""
    voltage = 1e-3 * k * T / q
    net = (one_way_flux(T, E - split * q * voltage, m)
           - one_way_flux(T, E + (1 - split) * q * voltage, m))
    return net * grain / voltage


def slope_energy(mobility, T, h=1e-3):
    """Local Arrhenius energy by a centred difference in ln T."""
    return k * T * (np.log(mobility(T * np.exp(h)))
                    - np.log(mobility(T * np.exp(-h)))) / (2 * h)


# Mobility and slope from velocity quadrature against the closed forms.
for T in (200.0, 300.0, 450.0):
    for E in (0.12 * eV, barrier):
        for split in (0.0, 0.5, 1.0):
            direct = mobility_flux(T, E, mass, split)
            assert abs(direct / mobility_formula(T, E) - 1) < 1e-3
        for m in (mass, 2 * mass):
            found = slope_energy(lambda t: mobility_flux(t, E, m), T)
            assert abs(found - (E - k * T / 2)) < 1e-3 * k * T

# Finite temperature window: plain and corrected Arrhenius lines.
temps = 1 / np.linspace(1 / 350.0, 1 / 250.0, 11)
beta = 1 / (k * temps)
log_mu = np.log([mobility_flux(T) for T in temps])
x = beta * eV
plain = np.polyfit(x, log_mu, 1)
corrected = np.polyfit(x, log_mu + 0.5 * np.log(temps), 1)
E_fit, E_corrected = -plain[0] * eV, -corrected[0] * eV
line_error = np.max(np.abs(np.expm1(log_mu - np.polyval(plain, x))))
T_equivalent = 2 * (barrier - E_fit) / k
assert 250 < T_equivalent < 350
assert abs(E_corrected - barrier) < 1e-5 * eV
E_two = -(log_mu[-1] - log_mu[0]) / (beta[-1] - beta[0])
E_two_formula = barrier - 0.5 * np.log(350 / 250) / (beta[-1] - beta[0])
assert abs(E_two - E_two_formula) < 1e-5 * eV

# Intercept of the tangent line.
E_app = slope_energy(mobility_flux, T0)
prefactor = q * grain / np.sqrt(2 * np.pi * mass * kT0)
intercept_ratio = mobility_flux(T0) * np.exp(E_app / kT0) / prefactor
assert abs(intercept_ratio - np.exp(-0.5)) < 2e-3

# A barrier falling linearly with temperature.
fall = 1e-4 * eV
E_zero = barrier + fall * T0
E_linear = slope_energy(lambda T: mobility_flux(T, E_zero - fall * T), T0)
assert abs(E_linear - (E_zero - kT0 / 2)) < 1e-3 * kT0


# Fermi-Dirac carriers at fixed density.
def fermi_integrals(eta):
    """Normalised Fermi integrals of orders 1/2 and -1/2."""
    y = np.linspace(0, np.sqrt(max(eta, 0) + 40), 4001)
    occupied = expit(eta - y * y)
    return (4 / np.sqrt(np.pi) * trapezoid(y * y * occupied, y),
            2 / np.sqrt(np.pi) * trapezoid(occupied, y))


def states(T):
    return 2 * (mass * k * T / (2 * np.pi * hbar**2))**1.5


def reduced_fermi(T, n):
    return brentq(lambda e: np.log(fermi_integrals(e)[0] * states(T) / n),
                  -30, 250, xtol=1e-12, rtol=1e-13)


def mobility_fermi(T, n, E):
    """Linear-response current of Fermi carriers above the barrier."""
    gap = E / (k * T) - reduced_fermi(T, n)
    area = k * T * quad(lambda u: expit(-gap - u), 0, 45,
                        epsabs=0, epsrel=1e-11, limit=200)[0]
    conductance = q**2 * mass / (2 * np.pi**2 * hbar**3) * area
    return conductance * grain / (q * n)


def fermi_slope_formula(T, n, E):
    upper, lower = fermi_integrals(reduced_fermi(T, n))
    return E + k * T * (1 - 1.5 * upper / lower)


assert abs(mobility_fermi(T0, 1e20, barrier) / mobility_formula(T0) - 1) < 1e-3
n_deg, E_deg, T_deg = 1e25, 0.45 * eV, 30.0
for T, n, E in ((T0, density, barrier), (T0, n_deg, E_deg),
                (T_deg, n_deg, E_deg)):
    found = slope_energy(lambda t: mobility_fermi(t, n, E), T)
    assert abs(found - fermi_slope_formula(T, n, E)) < 3e-3 * k * T
fermi_energy = hbar**2 * (3 * np.pi**2 * n_deg)**(2 / 3) / (2 * mass)
E_app_deg = slope_energy(lambda t: mobility_fermi(t, n_deg, E_deg), T_deg)
assert abs(E_app_deg - (E_deg - fermi_energy + k * T_deg)) < 0.02 * k * T_deg
shift_fermi = (slope_energy(lambda t: mobility_fermi(t, density, barrier), T0)
               - (barrier - kT0 / 2))

# Fully depleted layers with sharp edges: barrier from integrated space charge.
width = np.sqrt(2 * permittivity * barrier / (q**2 * density))
sheet = 2 * density * width
pos = np.linspace(0, width, 4001)
field = cumulative_trapezoid(np.full_like(pos, q * density / permittivity),
                             pos, initial=0)
assert abs(q * trapezoid(field, pos) / barrier - 1) < 1e-6
assert abs(q**2 * sheet**2 / (8 * permittivity * density) / barrier - 1) < 1e-9
peak_field = field[-1]
assert 2 * width < grain

# Drift-diffusion in depletion layers and grain interior, in series.
# Rough estimate only: most of this resistance arises near the barrier top,
# within a length shorter than the mean free path, and the shift depends on
# the assumed power of T.
bulk_300, bulk_power = 0.30, -1.0
profile = barrier * (1 - pos / width)**2


def mobility_series(T):
    bulk = bulk_300 * (T / 300)**bulk_power
    layers = 2 * trapezoid(np.exp(profile / (k * T)), pos)
    return grain / (grain / mobility_formula(T)
                    + (layers + grain - 2 * width) / bulk)


top_length = 2 * trapezoid(np.exp((profile - barrier) / kT0), pos)
assert abs(top_length / (kT0 * width / barrier) - 1) < 0.12
series_ratio = mobility_formula(T0) / mobility_series(T0) - 1
shift_series = slope_energy(mobility_series, T0) - (barrier - kT0 / 2)


# WKB tunnelling through both sides of the parabolic barrier.
def wkb_shape(u):
    root = np.sqrt(1 - u * u)
    return 0.5 * (root - u * u * np.log((1 + root) / u))


shape_direct = quad(lambda s: np.sqrt(max(s * s - 0.25, 0)), 0.5, 1)[0]
assert abs(shape_direct - wkb_shape(0.5)) < 1e-7
turn = np.linspace(1e-5, 1, 8001)
action = 4 * width * np.sqrt(2 * mass * barrier) / hbar * wkb_shape(turn)


def tunnel_factor(T):
    b = barrier / (k * T)
    return 1 + trapezoid(2 * b * turn * np.exp(b * (1 - turn**2) - action),
                         turn)


tunnel_gain = tunnel_factor(T0) - 1
shift_tunnel = slope_energy(tunnel_factor, T0)

# Permittivity rising with temperature at fixed boundary charge, full depletion.
# This is only part of the shift at fixed charge: the carrier tail at the layer
# edge adds about kT to the barrier, which shifts the slope by about -kT
# (-26 meV at 300 K) and makes the net shift negative. The tail is left out here.
eps_rate = 1e-4
E_eps = slope_energy(lambda T: mobility_flux(
    T, barrier / (1 + eps_rate * (T - T0))), T0)
shift_eps = E_eps - (barrier - kT0 / 2)
assert abs(shift_eps - barrier * eps_rate * T0) < 1e-3 * kT0

# Gaussian spread of barriers, for parallel and for series paths.
spread = 10 * meV
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
levels = barrier + spread * nodes
shift_parallel = slope_energy(
    lambda T: np.sum(weights * mobility_formula(T, levels)), T0) \
    - (barrier - kT0 / 2)
shift_chain = slope_energy(
    lambda T: 1 / np.sum(weights / mobility_formula(T, levels)), T0) \
    - (barrier - kT0 / 2)
assert abs(shift_parallel + spread**2 / kT0) < 1e-3 * kT0
assert abs(shift_chain - spread**2 / kT0) < 1e-3 * kT0

# Excess current at a finite field, voltage shared equally by both sides.
test_field = 1e4
drop = test_field * grain
finite = (one_way_flux(T0, barrier - q * drop / 2, mass)
          - one_way_flux(T0, barrier + q * drop / 2, mass)) * grain / drop
nonlinear = finite / mobility_formula(T0) - 1
reduced = q * drop / kT0
assert abs(nonlinear - (np.sinh(reduced / 2) / (reduced / 2) - 1)) < 1e-6


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("Inputs (rough values, n-type polycrystalline GaAs film)")
show("barrier E_B", barrier / eV, "eV")
show("grain length", grain * 1e9, "nm", ".0f")
show("carrier density", density * 1e-6, "cm^-3", ".1e")
show("effective mass", mass / sc.m_e, "electron masses", ".3f")
show("relative permittivity", permittivity / sc.epsilon_0, "", ".1f")
print("Thermionic model")
for T in (250.0, 300.0, 350.0):
    E_T = slope_energy(mobility_flux, T)
    print(f"T = {T:.0f} K: mobility {mobility_formula(T)*1e4:.3f} cm2/Vs, "
          f"kT/2 {k*T/2/meV:.2f} meV, E_app {E_T/eV:.5f} eV")
show("prefactor at 300 K", prefactor * 1e4, "cm2/Vs", ".0f")
show("tangent intercept / prefactor", intercept_ratio, "", ".4f")
show("grain length read from intercept", intercept_ratio * grain * 1e9,
     "nm", ".0f")
show("fitted slope, 250-350 K", E_fit / eV, "eV", ".5f")
show("temperature whose kT/2 matches the fit", T_equivalent, "K", ".1f")
show("largest misfit of the straight line", line_error * 100, "%", ".2f")
show("two-point slope, 250 and 350 K", E_two / eV, "eV", ".5f")
show("slope of ln(mu sqrt(T))", E_corrected / eV, "eV", ".5f")
print("Barrier falling linearly with temperature")
show("fall rate", fall / meV, "meV/K", ".2f")
show("barrier extrapolated to 0 K", E_zero / eV, "eV")
show("apparent energy at 300 K", E_linear / eV, "eV", ".5f")
print("Degenerate model case (over-barrier emission only; tunnelling would dominate)")
show("carrier density", n_deg * 1e-6, "cm^-3", ".1e")
show("temperature", T_deg, "K", ".0f")
show("barrier from band edge", E_deg / eV, "eV")
show("Fermi energy from band edge", fermi_energy / eV, "eV", ".5f")
show("kT", k * T_deg / meV, "meV", ".3f")
show("apparent energy", E_app_deg / eV, "eV", ".5f")
print("Neglected effects at 300 K (shifts are added to E_B - kT/2)")
show("depletion width on each side", width * 1e9, "nm", ".1f")
show("boundary charge density", sheet * 1e-4, "cm^-2", ".2e")
show("peak field", peak_field * 1e-8, "MV/cm", ".4f")
show("assumed grain mobility at 300 K", bulk_300 * 1e4, "cm2/Vs", ".0f")
show("assumed power of T in grain mobility", bulk_power, "", ".1f")
show("series / thermionic resistance", series_ratio, "", ".3f")
show("shift from series resistance", shift_series / meV, "meV", ".2f")
show("extra current by tunnelling", tunnel_gain * 100, "%", ".1f")
show("shift from tunnelling", shift_tunnel / meV, "meV", ".2f")
show("shift from degeneracy", shift_fermi / meV, "meV", ".2f")
show("assumed permittivity rise", eps_rate, "per K", ".1e")
show("shift from permittivity alone, no carrier tail", shift_eps / meV, "meV", ".2f")
show("assumed barrier spread", spread / meV, "meV", ".1f")
show("shift from spread, parallel paths", shift_parallel / meV, "meV", ".2f")
show("shift from spread, series paths", shift_chain / meV, "meV", ".2f")
show("applied field for linearity check", test_field / 100, "V/cm", ".0f")
show("excess current at that field, voltage shared equally", nonlinear * 100, "%", ".3f")
print("no test failed")
```

Output:

```
Inputs (rough values, n-type polycrystalline GaAs film)
barrier E_B: 0.2000 eV
grain length: 500 nm
carrier density: 5.0e+16 cm^-3
effective mass: 0.067 electron masses
relative permittivity: 12.9 
Thermionic model
T = 250 K: mobility 2.046 cm2/Vs, kT/2 10.77 meV, E_app 0.18923 eV
T = 300 K: mobility 8.777 cm2/Vs, kT/2 12.93 meV, E_app 0.18707 eV
T = 350 K: mobility 24.539 cm2/Vs, kT/2 15.08 meV, E_app 0.18492 eV
prefactor at 300 K: 20100 cm2/Vs
tangent intercept / prefactor: 0.6065 
grain length read from intercept: 303 nm
fitted slope, 250-350 K: 0.18735 eV
temperature whose kT/2 matches the fit: 293.6 K
largest misfit of the straight line: 0.45 %
two-point slope, 250 and 350 K: 0.18731 eV
slope of ln(mu sqrt(T)): 0.20000 eV
Barrier falling linearly with temperature
fall rate: 0.10 meV/K
barrier extrapolated to 0 K: 0.2300 eV
apparent energy at 300 K: 0.21707 eV
Degenerate model case (over-barrier emission only; tunnelling would dominate)
carrier density: 1.0e+19 cm^-3
temperature: 30 K
barrier from band edge: 0.4500 eV
Fermi energy from band edge: 0.25262 eV
kT: 2.585 meV
apparent energy: 0.19995 eV
Neglected effects at 300 K (shifts are added to E_B - kT/2)
depletion width on each side: 75.5 nm
boundary charge density: 7.55e+11 cm^-2
peak field: 0.0530 MV/cm
assumed grain mobility at 300 K: 3000 cm2/Vs
assumed power of T in grain mobility: -1.0 
series / thermionic resistance: 0.144 
shift from series resistance: -5.54 meV
extra current by tunnelling: 65.4 %
shift from tunnelling: -14.49 meV
shift from degeneracy: -1.57 meV
assumed permittivity rise: 1.0e-04 per K
shift from permittivity alone, no carrier tail: 6.00 meV
assumed barrier spread: 10.0 meV
shift from spread, parallel paths: -3.87 meV
shift from spread, series paths: 3.87 meV
applied field for linearity check: 100 V/cm
excess current at that field, voltage shared equally: 0.156 %
no test failed
```
